# Static magnetoelectric susceptibility from a coupled Hessian with rigid translations removed: a program that tests the result

```python
"""Static magnetoelectric susceptibility from a coupled lattice-strain Hessian.

Result under test: with G the inverse of the force-constant matrix K on a
complement of the rigid translations,
  alpha = (mu0/Omega) [ Z^T G zeta + e~^T C^-1 h~ ],
  C = C0 - L^T G L,  e~ = e - L^T G Z,  h~ = h - L^T G zeta.
Z, zeta: electric and magnetic charges (forces per unit E and per unit B=mu0*H);
e, h: the same for strain; L: displacement-strain Hessian block; C0: strain block;
Omega: reference cell volume. Spins are relaxed before this elimination.
Model units: eV, nm, e, V/nm, tesla. Strain and angles are dimensionless.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import null_space
from scipy.optimize import brentq


def condensed_response(hessian, forces, translations):
    """Eliminate displacements orthogonal to the given vectors, then strains."""
    nu = translations.shape[0]
    basis = null_space(translations.T)
    stiffness = basis.T @ hessian[:nu, :nu] @ basis
    coupling = basis.T @ hessian[:nu, nu:]
    force_u = basis.T @ forces[:nu]
    ionic = force_u.T @ np.linalg.solve(stiffness, force_u)
    elastic = hessian[nu:, nu:] - coupling.T @ np.linalg.solve(stiffness, coupling)
    force_s = forces[nu:] - coupling.T @ np.linalg.solve(stiffness, force_u)
    strain = force_s.T @ np.linalg.solve(elastic, force_s)
    return ionic, strain, elastic, force_s, np.linalg.eigvalsh(stiffness)


# ---- Three-dimensional bond network: projection against plain relaxation ----
rng = np.random.default_rng(4)
n_atoms = 4
sites = rng.random((n_atoms, 3))
rows, springs = [], []
for i in range(n_atoms):
    for j in range(i + 1, n_atoms):
        for image in np.ndindex(3, 3, 3):
            bond = sites[j] - sites[i] + np.array(image) - 1.0
            length = np.linalg.norm(bond)
            n = bond / length
            row = np.zeros(3 * n_atoms + 6)
            row[3 * j:3 * j + 3] = n
            row[3 * i:3 * i + 3] = -n
            row[-6:-3] = n * bond
            row[-3:] = [n[1] * bond[2], n[0] * bond[2], n[0] * bond[1]]
            rows.append(row)
            springs.append(np.exp(-length**2))
rows, springs = np.array(rows), np.array(springs)
nu3 = 3 * n_atoms
net_hessian = rows.T @ (springs[:, None] * rows)
net_forces = rng.normal(size=(nu3 + 6, 6))      # three E and three B columns
charges3 = net_forces[:nu3].reshape(n_atoms, 3, 6)
net_forces[:nu3] = (charges3 - charges3.mean(axis=0)).reshape(nu3, 6)
shifts = np.tile(np.eye(3), (n_atoms, 1))


def relax_bonds(force):
    """Conjugate-gradient relaxation of the bond energy, no projection."""
    y = np.zeros_like(force)
    residual = force.copy()
    direction = residual.copy()
    for _ in range(1000):
        if np.linalg.norm(residual) < 1e-12 * np.linalg.norm(force):
            break
        curved = rows.T @ (springs * (rows @ direction))
        old = residual @ residual
        step = old / (direction @ curved)
        y += step * direction
        residual = residual - step * curved
        direction = residual + (residual @ residual) / old * direction
    return y


relaxed = np.column_stack([relax_bonds(net_forces[:, c]) for c in (3, 4, 5)])
alpha_relaxed = net_forces[:, :3].T @ relaxed
ion3, str3, _, _, _ = condensed_response(net_hessian, net_forces, shifts)
alpha_projected = (ion3 + str3)[:3, 3:]
scale3 = np.abs(alpha_relaxed).max()
network_error = np.abs(alpha_projected - alpha_relaxed).max() / scale3
assert network_error < 1e-7

# Mass-weighted coordinates: the null vectors carry the square root of mass, but
# the complement orthogonal to unweighted shifts is equally free of translations.
root_mass = np.repeat(np.sqrt([1.0, 3.0, 7.0, 12.0]), 3)
weights = np.concatenate([1 / root_mass, np.ones(6)])
mw_hessian = weights[:, None] * net_hessian * weights


def mass_weighted_alpha(forces, removed):
    ion, strain, _, _, _ = condensed_response(mw_hessian, weights[:, None] * forces, removed)
    return (ion + strain)[:3, 3:]


null_shifts = root_mass[:, None] * shifts
complement_error = max(
    np.abs(mass_weighted_alpha(net_forces, removed) - alpha_relaxed).max() / scale3
    for removed in (null_shifts, shifts))
assert complement_error < 1e-7

# With nonzero net charges the answer does depend on the complement.
charged_forces = net_forces.copy()
charged_forces[:nu3] += 0.3
complement_spread = np.abs(mass_weighted_alpha(charged_forces, null_shifts)
                           - mass_weighted_alpha(charged_forces, shifts)).max() / scale3
assert complement_spread > 1e-3

# ---- Nonlinear model of a BiFeO3-like film, rough round parameters ----
volume = 0.062                       # nm^3 per formula unit
charge = np.array([4.5, 3.5, -8.0])  # Bi, Fe, O3 sublattices, e
well_a, well_b = 400.0, 1.3e5        # eV/nm^2, eV/nm^4
spring_k, ratio = 1500.0, 0.55       # eV/nm^2, preferred Fe/Bi offset ratio
striction = 500.0                    # eV/nm^2
c_bare = 200.0                       # GPa
exchange, dm = 0.060, 0.0010         # eV per formula unit
exchange_strain, dm_offset = 3.0, 200.0   # per unit strain, nm^-2
moment_mub = 4.0
spin = 2.5
mu_b = const.physical_constants["Bohr magneton in eV/T"][0]
k_b = const.k / const.e
moment = moment_mub * mu_b
volume_si = volume * 1e-27
elastic_ev = c_bare * 1e9 * volume_si / const.e

u_a, u_b, u_o, eta, theta, e_field, b_field, order = sp.symbols(
    "u_a u_b u_o eta theta e_field b_field order", real=True)
x_a, x_b = u_a - u_o, u_b - u_o
enthalpy = (-well_a * x_a**2 / 2 + well_b * x_a**4 / 4
            + spring_k * (x_b - ratio * x_a)**2 / 2
            + elastic_ev * eta**2 / 2 - striction * eta * x_a**2
            - order**2 * exchange * (1 - exchange_strain * eta) * sp.cos(2 * theta)
            - order**2 * dm * (1 + dm_offset * x_b**2) * sp.sin(2 * theta)
            - e_field * (charge[0] * u_a + charge[1] * u_b + charge[2] * u_o)
            - order * moment * b_field * sp.sin(theta))
coords = [u_a, u_b, u_o, eta, theta]
args = coords + [e_field, b_field, order]
gradient_fn = sp.lambdify(args, sp.Matrix([sp.diff(enthalpy, q) for q in coords]), "numpy")
hessian_fn = sp.lambdify(args, sp.hessian(enthalpy, coords), "numpy")
START = np.array([0.056, 0.031, 0.0, 0.02, 0.01])
ALL_FREE = [0, 1, 3, 4]              # oxygen pinned: relative coordinates


def equilibrium(e=0.0, b=0.0, s=1.0, free=ALL_FREE, start=START):
    y = start.copy()
    for _ in range(30):
        g = np.array(gradient_fn(*y, e, b, s), float).ravel()
        h = np.array(hessian_fn(*y, e, b, s), float)
        y[free] -= np.linalg.solve(h[np.ix_(free, free)], g[free])
    g = np.array(gradient_fn(*y, e, b, s), float).ravel()
    h = np.array(hessian_fn(*y, e, b, s), float)
    assert np.abs(g[free]).max() < 1e-10
    assert np.linalg.eigvalsh(h[np.ix_(free, free)]).min() > 0
    return y


def spin_condensed(y, e=0.0, b=0.0, s=1.0):
    """Eliminate the canting angle; columns of forces are E and B."""
    h = np.array(hessian_fn(*y, e, b, s), float)
    f = np.zeros((5, 2))
    f[:3, 0] = charge
    f[4, 1] = s * moment * np.cos(y[4])
    return (h[:4, :4] - np.outer(h[:4, 4], h[4, :4]) / h[4, 4],
            f[:4] - np.outer(h[:4, 4], f[4]) / h[4, 4],
            np.outer(f[4], f[4]) / h[4, 4])


to_ps = const.mu_0 * const.e * 1e-9 / volume_si * 1e12   # (e nm/T) -> ps/m
shift1 = np.ones((3, 1))


def alpha_formula(y, e=0.0, s=1.0):
    h, f, _ = spin_condensed(y, e, 0.0, s)
    ion, strain, _, _, _ = condensed_response(h, f, shift1)
    return (ion + strain)[0, 1] * to_ps


y0 = equilibrium()
hess, forces, spin_part = spin_condensed(y0)
ionic, strain_part, c_relaxed, force_strain, modes = condensed_response(hess, forces, shift1)
alpha_ion, alpha_strain = ionic[0, 1] * to_ps, strain_part[0, 1] * to_ps
alpha = alpha_ion + alpha_strain
assert np.abs(hess[:, :3] @ np.ones(3)).max() < 1e-9 * np.abs(hess).max()
assert abs(forces[:3, 1].sum()) < 1e-10 * np.abs(forces[:3, 1]).max()


def dipole(y):
    return charge @ y[:3]


# Finite-field equilibria of the full nonlinear model
db, de = 0.5, 1e-4
direct = (dipole(equilibrium(b=db)) - dipole(equilibrium(b=-db))) / (2 * db) * to_ps
y_plus, y_minus = equilibrium(e=de), equilibrium(e=-de)
converse = moment * (np.sin(y_plus[4]) - np.sin(y_minus[4])) / (2 * de) * to_ps
fixed = [0, 1, 4]
clamped = (dipole(equilibrium(b=db, free=fixed, start=y0))
           - dipole(equilibrium(b=-db, free=fixed, start=y0))) / (2 * db) * to_ps
assert abs(direct / alpha - 1) < 1e-5
assert abs(converse / alpha - 1) < 1e-5
assert abs(clamped / alpha_ion - 1) < 1e-5
d33 = force_strain[0, 0] / c_relaxed[0, 0]
assert abs((y_plus[3] - y_minus[3]) / (2 * de) / d33 - 1) < 1e-5

# Magnetic charge of Fe and piezomagnetic force from displaced, spin-relaxed cells
for index, delta in ((1, 1e-4), (3, 1e-4)):
    values = []
    for sign in (1, -1):
        moved = y0.copy()
        moved[index] += sign * delta
        values.append(moment * np.sin(equilibrium(free=[4], start=moved)[4]))
    assert abs((values[0] - values[1]) / (2 * delta) / forces[index, 1] - 1) < 1e-5

# Polarization reversal at unchanged canting sense
y_reversed = equilibrium(start=START * np.array([-1, -1, 1, 1, 1]))
alpha_reversed = alpha_formula(y_reversed)
assert y_reversed[0] < 0 < y_reversed[4]
assert abs(alpha_reversed / alpha + 1) < 1e-8


def pinned_alpha(h, f, atom):
    keep = [q for q in range(4) if q != atom]
    return (f[keep, 0] @ np.linalg.solve(h[np.ix_(keep, keep)], f[keep, 1])) * to_ps


assert max(abs(pinned_alpha(hess, forces, k) / alpha - 1) for k in range(3)) < 1e-8

# Imperfect input: small acoustic stiffness and broken charge sums
acoustic_error, charge_error, magnetic_error = 0.1, 0.1, 0.05
bad_h, bad_f = hess.copy(), forces.copy()
bad_h[:3, :3] += acoustic_error * np.eye(3)
bad_f[2, 0] += charge_error
bad_f[1, 1] *= 1 + magnetic_error
naive = bad_f[:, 0] @ np.linalg.solve(bad_h, bad_f[:, 1]) * to_ps
ion_b, strain_b, _, _, _ = condensed_response(bad_h, bad_f, shift1)
repaired = (ion_b + strain_b)[0, 1] * to_ps
spurious = bad_f[:3, 0].sum() * bad_f[:3, 1].sum() / (3 * acoustic_error) * to_ps
assert abs(naive - repaired - spurious) < 1e-6 * abs(spurious)
pinned_bad = [pinned_alpha(bad_h, bad_f, k) for k in range(3)]
assert max(pinned_bad) - min(pinned_bad) > 0.005 * abs(alpha)

# ---- Sizes of neglected effects ----
bias = 0.1                           # V/nm, equal to 1 MV/cm
alpha_bias = alpha_formula(equilibrium(e=bias), e=bias)
temperature = 300.0


def neel_temperature(strain):
    js2 = exchange * (1 - exchange_strain * strain) / 3
    return 6 * js2 * (spin + 1) / (3 * spin) / k_b


def sublattice_order(strain):
    def mismatch(s):
        x = 3 * spin / (spin + 1) * s * neel_temperature(strain) / temperature
        p, q = (2 * spin + 1) / (2 * spin), 1 / (2 * spin)
        return p / np.tanh(p * x) - q / np.tanh(q * x) - s
    return brentq(mismatch, 0.05, 1.0, xtol=1e-13)


sigma = sublattice_order(y0[3])
y_hot = equilibrium(s=sigma)
alpha_hot = alpha_formula(y_hot, s=sigma)
dsigma = (sublattice_order(y0[3] + 1e-4) - sublattice_order(y0[3] - 1e-4)) / 2e-4
alpha_length = moment * np.sin(y_hot[4]) * dsigma * d33 * to_ps
grid = (np.arange(60) + 0.5) * 2 * np.pi / 60
cosine = np.cos(grid)
gamma = (cosine[:, None, None] + cosine[None, :, None] + cosine[None, None, :]) / 3
zero_point = 0.5 * (np.mean(1 / np.sqrt(1 - gamma**2)) - 1) / spin
thermal_var = k_b * temperature * np.linalg.inv(hess[:2, :2])[0, 0]

# ---- Report ----
total = spin_part + ionic + strain_part
chi_e = total[0, 0] * const.e * 1e-18 / volume_si / const.epsilon_0
chi_m = const.mu_0 * total[1, 1] * const.e / volume_si
bound = np.sqrt(const.epsilon_0 * chi_e * const.mu_0 * chi_m) * 1e12
surface = const.e * 1e-9 / volume_si                 # e nm per cell -> C/m^2


def show(label, value, unit="", fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("3D network, relative error of projected alpha", network_error, "", ".1e")
show("3D, largest error of two mass-weighted complements", complement_error, "", ".1e")
show("3D, their relative spread with net charges", complement_spread, "", ".3f")
show("Cell volume", volume, "nm^3", ".3f")
print("Charges Bi, Fe, O3:", *charge, "e")
print("Well a, b:", well_a, "eV/nm^2,", well_b, "eV/nm^4")
print("Spring k:", spring_k, "eV/nm^2, offset ratio:", ratio)
print("Electrostriction g:", striction, "eV/nm^2, bare C:", c_bare, "GPa")
show("Bare C times cell volume", elastic_ev, "eV", ".3f")
print("Exchange, DM energy:", exchange * 1e3, dm * 1e3, "meV")
print("Exchange strain factor:", exchange_strain, ", DM factor:", dm_offset, "nm^-2")
show("Sublattice moment per Fe", moment_mub, "mu_B", ".1f")
show("Equilibrium Bi-O offset", y0[0] * 1e3, "pm", ".3f")
show("Equilibrium Fe-O offset", y0[1] * 1e3, "pm", ".3f")
show("Equilibrium thickness strain", y0[3] * 100, "%", ".3f")
show("Canting angle", y0[4] * 1e3, "mrad")
show("Weak moment per Fe", moment_mub * np.sin(y0[4]), "mu_B")
show("Polarization", dipole(y0) * surface * 100, "uC/cm2", ".2f")
print("K_AA, K_AB, K_BB: %.3f %.3f %.3f eV/nm^2" % (hess[0, 0], hess[0, 1], hess[1, 1]))
print("L_A, L_B, L_O: %.4f %.4f %.4f eV/nm" % tuple(hess[:3, 3]))
show("Strain block C after spin elimination", hess[3, 3], "eV", ".3f")
print("Projected stiffness eigenvalues: %.2f %.2f eV/nm^2" % tuple(modes))
print("Magnetic charges A, B, O: %.5f %.5f %.5f mu_B/nm" % tuple(forces[:3, 1] / mu_b + 0.0))
show("Bare piezomagnetic force h", forces[3, 1] / mu_b, "mu_B", ".5f")
show("Relaxed strain block", c_relaxed[0, 0], "eV", ".3f")
show("Relaxed stiffness", c_relaxed[0, 0] * const.e / volume_si / 1e9, "GPa", ".2f")
show("Relaxed piezoelectric force", force_strain[0, 0], "e nm", ".5f")
show("Relaxed piezomagnetic force", force_strain[0, 1] / mu_b, "mu_B", ".5f")
show("Piezoelectric d33", d33 * 1e3, "pm/V", ".3f")
show("alpha, clamped strain", alpha_ion, "ps/m", ".5f")
show("alpha, strain part", alpha_strain, "ps/m", ".5f")
show("alpha, total", alpha, "ps/m", ".5f")
show("alpha from finite magnetic field", direct, "ps/m", ".5f")
show("alpha from finite electric field", converse, "ps/m", ".5f")
show("alpha at clamped strain from finite field", clamped, "ps/m", ".5f")
show("alpha after polarization reversal", alpha_reversed, "ps/m", ".5f")
show("Charge induced by 1 T", alpha * 1e-12 / const.mu_0 * 1e5, "nC/cm2")
show("Lattice electric susceptibility", chi_e, "", ".2f")
show("Magnetic susceptibility", chi_m * 1e4, "x 1e-4", ".3f")
show("Stability bound on |alpha|", bound, "ps/m", ".1f")
print("Input errors: acoustic", acoustic_error, "eV/nm^2, O charge", charge_error,
      "e, Fe magnetic charge", magnetic_error * 100, "%")
show("Faulty input, unprojected alpha", naive, "ps/m")
show("Faulty input, projected alpha", repaired, "ps/m")
show("Faulty input, predicted spurious term", spurious, "ps/m")
print("Faulty input, pinned Bi, Fe, O: %.4f %.4f %.4f ps/m" % tuple(pinned_bad))
show("alpha at +1 MV/cm bias", alpha_bias, "ps/m")
show("Mean-field Neel temperature", neel_temperature(y0[3]), "K", ".0f")
show("Sublattice order at 300 K", sigma)
show("alpha at 300 K, spin order reduced", alpha_hot, "ps/m")
show("Extra alpha, strain-driven moment length, 300 K", alpha_length, "ps/m")
show("Zero-point spin reduction", zero_point * 100, "%", ".1f")
show("Harmonic thermal rms fluctuation of Bi-O offset, independent cells, 300 K", np.sqrt(thermal_var) * 1e3, "pm", ".2f")
show("Three times its variance over squared offset", 300 * thermal_var / y0[0]**2, "%", ".1f")
print("PASS")
```

It prints:

```
3D network, relative error of projected alpha: 3.7e-16
3D, largest error of two mass-weighted complements: 5.6e-16
3D, their relative spread with net charges: 0.150
Cell volume: 0.062 nm^3
Charges Bi, Fe, O3: 4.5 3.5 -8.0 e
Well a, b: 400.0 eV/nm^2, 130000.0 eV/nm^4
Spring k: 1500.0 eV/nm^2, offset ratio: 0.55
Electrostriction g: 500.0 eV/nm^2, bare C: 200.0 GPa
Bare C times cell volume: 77.395 eV
Exchange, DM energy: 60.0 1.0 meV
Exchange strain factor: 3.0 , DM factor: 200.0 nm^-2
Sublattice moment per Fe: 4.0 mu_B
Equilibrium Bi-O offset: 56.736 pm
Equilibrium Fe-O offset: 31.205 pm
Equilibrium thickness strain: 1.847 %
Canting angle: 10.5388 mrad
Weak moment per Fe: 0.0422 mu_B
Polarization: 94.20 uC/cm2
K_AA, K_AB, K_BB: 1290.700 -825.000 1499.989 eV/nm^2
L_A, L_B, L_O: -56.7365 -0.0008 56.7373 eV/nm
Strain block C after spin elimination: 77.394 eV
Projected stiffness eigenvalues: 1653.12 2278.26 eV/nm^2
Magnetic charges A, B, O: 0.00000 0.44026 -0.44026 mu_B/nm
Bare piezomagnetic force h: 0.13384 mu_B
Relaxed strain block: 73.548 eV
Relaxed stiffness: 190.06 GPa
Relaxed piezoelectric force: 0.43556 e nm
Relaxed piezomagnetic force: 0.15025 mu_B
Piezoelectric d33: 5.922 pm/V
alpha, clamped strain: 0.54251 ps/m
alpha, strain part: 0.16726 ps/m
alpha, total: 0.70976 ps/m
alpha from finite magnetic field: 0.70976 ps/m
alpha from finite electric field: 0.70976 ps/m
alpha at clamped strain from finite field: 0.54251 ps/m
alpha after polarization reversal: -0.70976 ps/m
Charge induced by 1 T: 0.0565 nC/cm2
Lattice electric susceptibility: 17.53
Magnetic susceptibility: 7.677 x 1e-4
Stability bound on |alpha|: 387.0 ps/m
Input errors: acoustic 0.1 eV/nm^2, O charge 0.1 e, Fe magnetic charge 5.0 %
Faulty input, unprojected alpha: 2.0904 ps/m
Faulty input, projected alpha: 0.7112 ps/m
Faulty input, predicted spurious term: 1.3792 ps/m
Faulty input, pinned Bi, Fe, O: 0.6965 0.6998 0.7377 ps/m
alpha at +1 MV/cm bias: 0.7052 ps/m
Mean-field Neel temperature: 614 K
Sublattice order at 300 K: 0.8951
alpha at 300 K, spin order reduced: 0.6363 ps/m
Extra alpha, strain-driven moment length, 300 K: -0.0401 ps/m
Zero-point spin reduction: 3.1 %
Harmonic thermal rms fluctuation of Bi-O offset, independent cells, 300 K: 5.56 pm
Three times its variance over squared offset: 2.9 %
PASS
```
